# Hubbard Dimer: Half the Singlet Energy, yet the Right Exchange Coupling

**Q:** I have a magnetic pair that I describe by two sites, one electron per site. My susceptibility data give its singlet–triplet gap. Diagonalizing the model and running a broken-symmetry mean-field calculation give me quite different ground-state energies. What is the exact energy, to begin with?

**A:** Take the Hubbard dimer,

$$H=-t\sum_{\sigma}(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma})+U\sum_{i}n_{i\uparrow}n_{i\downarrow},\qquad t,U>0 .$$

Call the first term $H_t$. I write up-spin creators first, because signs depend on the order:

$$|{\uparrow,\downarrow}\rangle=c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}|0\rangle,\quad |{\downarrow,\uparrow}\rangle=c^\dagger_{2\uparrow}c^\dagger_{1\downarrow}|0\rangle,\quad |D_i\rangle=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}|0\rangle .$$

A hop replaces one creator by another in the same place, so no sign arises. From either singly occupied state, one electron's hop leads to $D_1$ and the other's to $D_2$:

$$H_t|{\uparrow,\downarrow}\rangle=H_t|{\downarrow,\uparrow}\rangle=-t(|D_1\rangle+|D_2\rangle).\tag{1}$$

To identify the spins, apply $S^+=\sum_i c^\dagger_{i\uparrow}c_{i\downarrow}$. It turns the two states into $c^\dagger_{1\uparrow}c^\dagger_{2\uparrow}|0\rangle$ and $c^\dagger_{2\uparrow}c^\dagger_{1\uparrow}|0\rangle$, which are opposite in sign. The sum is therefore annihilated and is the singlet; the difference belongs to the triplet:

$$|S\rangle=\frac{|{\uparrow,\downarrow}\rangle+|{\downarrow,\uparrow}\rangle}{\sqrt2},\qquad |T\rangle=\frac{|{\uparrow,\downarrow}\rangle-|{\downarrow,\uparrow}\rangle}{\sqrt2}.$$

By (1), $H|T\rangle=0$, so the triplet energy is zero. With $|D_+\rangle=(|D_1\rangle+|D_2\rangle)/\sqrt2$, (1) gives $H_t|S\rangle=-2t|D_+\rangle$. The singlet block has diagonal elements $0,U$ and off-diagonal element $-2t$, so $E^2-UE-4t^2=0$. The lower root is

$$E_S=\tfrac12\left(U-\sqrt{U^2+16t^2}\right)=-\frac{4t^2}{U}+\frac{16t^4}{U^3}-\dots\tag{2}$$

The expansion uses $\sqrt{1+x}=1+x/2-x^2/8+\dots$ with $x=16t^2/U^2$. Thus $-4t^2/U$ is the leading term at large $U/t$, and the gap you measure is $-E_S$.

**Q:** And what does mean field give, if I let it find its best solution?

**A:** Unrestricted Hartree–Fock (UHF) uses one determinant. Put the up electron in $\cos\alpha|1\rangle+\sin\alpha|2\rangle$ and the down electron in $\cos\beta|1\rangle+\sin\beta|2\rangle$. Real amplitudes suffice: a relative phase leaves the densities alone and can only reduce the attainable hopping gain.

Each electron contributes a hopping energy $-2t\cos\alpha\sin\alpha=-t\sin2\alpha$, or the same with $\beta$. The repulsion is $U(\cos^2\alpha\cos^2\beta+\sin^2\alpha\sin^2\beta)$. Inserting $\cos^2\alpha=(1+\cos2\alpha)/2$ and its companions,

$$E=-t(\sin2\alpha+\sin2\beta)+\frac U2(1+\cos2\alpha\cos2\beta).$$

Let $p=\alpha+\beta$ and $d=\alpha-\beta$. Then $\sin2\alpha+\sin2\beta=2\sin p\cos d$, and

$$\cos2\alpha\cos2\beta=\tfrac12(\cos2p+\cos2d)=\cos^2d-\sin^2p .$$

Hence

$$E=-2t\sin p\cos d+\frac U2(1+\cos^2d-\sin^2p).$$

At fixed $d$ this is a concave function of $\sin p$, so its minimum lies at an end, $\sin p=\pm1$. The better sign makes the first term negative. With $s=|\cos d|$, which lies between 0 and 1,

$$E(s)=-2ts+\tfrac12Us^2,\qquad \frac{dE}{ds}=-2t+Us .\tag{3}$$

For $U\ge2t$ the minimum is at $s=2t/U$, and

$$E_{\rm UHF}=-\frac{4t^2}{U}+\frac{2t^2}{U}=-\frac{2t^2}{U}.\tag{4}$$

This is the full UHF energy in that range, not an expansion. For $U<2t$ the slope is negative up to $s=1$; both electrons then share the symmetric orbital and $E_{\rm UHF}=-2t+U/2$.

**Q:** So at large $U$ I lose half of the stabilization. Which physical process is missing?

**A:** Write an eigenstate as $|c\rangle+|d\rangle$, with $c$ singly occupied and $d$ doubly occupied. The doubly occupied part of $H\psi=E\psi$ reads $H_t|c\rangle+U|d\rangle=E|d\rangle$. For $|E|\ll U$ this gives

$$|d\rangle\approx-\frac{H_t|c\rangle}{U}.\tag{5}$$

The singly occupied part, $H_t|d\rangle=E|c\rangle$, becomes $-(H_t^2/U)|c\rangle=E|c\rangle$. So $H_{\rm eff}=-H_t^2/U$ acts on the two spin arrangements. By (1), both are sent to the same vector, of squared norm $2t^2$, and all four matrix elements are equal:

$$H_{\rm eff}=-\frac{2t^2}{U}\begin{pmatrix}1&1\\1&1\end{pmatrix}.\tag{6}$$

In a diagonal element, an electron hops over and the same electron returns. In an off-diagonal element, one electron hops over and the other comes back, so the spins are exchanged. The singlet gains from both: $-2t^2/U-2t^2/U=-4t^2/U$. In the triplet they cancel. The Néel state $|{\uparrow,\downarrow}\rangle$ has only the diagonal energy, $-2t^2/U$. Mean field has kept the virtual hopping and lost the spin exchange.

**Q:** But the determinant is free to contain both spin arrangements. Why does it not use them?

**A:** At the minimum we may take $p=\pi/2$, so $\beta=\pi/2-\alpha$ and $s=\sin2\alpha$. Multiplying out the two orbitals gives

$$|{\rm UHF}\rangle=\cos^2\alpha\,|{\uparrow,\downarrow}\rangle+\sin^2\alpha\,|{\downarrow,\uparrow}\rangle+\sin\alpha\cos\alpha\,(|D_1\rangle+|D_2\rangle).\tag{7}$$

The amplitudes are tied together because the electrons are independent. Equal weights of the two spin arrangements need $\alpha=45^\circ$. The double-occupation probability, $2\sin^2\alpha\cos^2\alpha=s^2/2$, is then $1/2$ and costs $U/2$. The large-$U$ singlet $|S\rangle$ needs both arrangements with equal weight and no ionic part: either spin may be on the left, and the opposite spin is then on the right. No determinant of one up and one down orbital can do this. For any $\alpha,\beta$ the product of the two covalent amplitudes, $\cos\alpha\sin\beta\cdot\sin\alpha\cos\beta$, equals the product of the two ionic ones. If both covalent weights are $w$, the product of the ionic amplitudes has magnitude $w$, so the ionic weights sum to at least $2w$, the total covalent weight. Since the two parts add to one, the ionic part is at least half of the state.

At large $U$ the best compromise is small $\alpha$. The ionic amplitudes are $s/2=t/U$, as (5) requires for a Néel state, while the reversed arrangement has amplitude of order $t^2/U^2$. The determinant is thus a Néel state correctly dressed to first order in $t/U$, which explains its energy.

For $U=10t$, $s=0.2$ and $\alpha=5.77^\circ$. The weights are 0.9799 for $|{\uparrow,\downarrow}\rangle$, 0.0001 for $|{\downarrow,\uparrow}\rangle$, and 0.0200 for double occupation. The energies are

$$E_{\rm UHF}=(-0.400+0.200)t=-0.200t,\qquad E_S=(-0.743+0.358)t=-0.385t,$$

with hopping first and repulsion second. The exact state has more double occupation, 0.036, because its two hopping paths add.

**Q:** My output also reports $\langle S^2\rangle=0.96$, neither 0 nor 2. Is that a sign of a failed calculation?

**A:** It is what a Néel-like state should show. Projecting (7) on $|S\rangle$, $|T\rangle$ and $|D_+\rangle$ gives amplitudes

$$\frac{\cos^2\alpha+\sin^2\alpha}{\sqrt2}=\frac1{\sqrt2},\qquad \frac{\cos2\alpha}{\sqrt2},\qquad \sqrt2\sin\alpha\cos\alpha=\frac{s}{\sqrt2}.$$

The triplet weight is $w_T=(1-s^2)/2$, and the singlet weight, including $D_+$, is $w_S=(1+s^2)/2$. Since $S(S+1)=2$ for a triplet, $\langle S^2\rangle=2w_T=1-s^2=0.96$ here.

The Hamiltonian does not mix spins, so the energy is a weighted mean. The singlet part is proportional to $|S\rangle+s|D_+\rangle$, with energy

$$E_{\rm proj}=\frac{2s(-2t)+Us^2}{1+s^2}=-\frac{4t^2/U}{1+4t^2/U^2},\tag{8}$$

where the last form uses $s=2t/U$. For $U=10t$ this is $-0.3846t$, and $w_SE_{\rm proj}+w_T\cdot0=0.52\times(-0.3846t)=-0.200t$. The UHF energy is low in magnitude because nearly half of the state is triplet, at zero energy.

**Q:** Then how can I obtain the exchange coupling from a state that lacks the exchange process?

**A:** By asking what its energy means in the spin model. The most general spin-rotation-invariant Hamiltonian of two spins 1/2 is a constant plus a multiple of $\mathbf S_1\cdot\mathbf S_2$. Since $\mathbf S_1\cdot\mathbf S_2$ is $-3/4$ in the singlet and $1/4$ in the triplet, energies $-4t^2/U$ and 0 require

$$H_{\rm eff}=J\left(\mathbf S_1\cdot\mathbf S_2-\tfrac14\right),\qquad J=\frac{4t^2}{U}.\tag{9}$$

Now separate the product,

$$\mathbf S_1\cdot\mathbf S_2=S_1^zS_2^z+\tfrac12(S_1^+S_2^-+S_1^-S_2^+).$$

The bracketed terms reverse both spins, so they have no expectation value in a state where each spin points either up or down along $z$. With $\sigma_i=\pm1$ and $S_i^z=\sigma_i/2$, the energy left is Ising-like:

$$E(\sigma_1,\sigma_2)=\frac J4(\sigma_1\sigma_2-1).\tag{10}$$

Antiparallel spins have $-J/2$ and parallel spins have 0. The parallel determinant also has energy 0 in the Hubbard model, since the Pauli principle blocks both hops. Therefore

$$J=2(E_{\uparrow\uparrow}-E_{\rm UHF})=2\left(0+\frac{2t^2}{U}\right)=\frac{4t^2}{U}.\tag{11}$$

The material need not be an Ising magnet. Mean field measures the coefficient of $S_1^zS_2^z$, and spin-rotation symmetry says that the spin-flip terms have the same coefficient. Without that symmetry, this inference would not be available.

**Q:** For $U=10t$, which number should I compare with my measured gap, and how good is it?

**A:** The exact gap is $0.385t$. Treating the UHF state as the singlet gives $0-(-0.200t)=0.200t$, about half. Equation (11) gives $2\times0.200t=0.400t$, which is 4% above the exact gap. By (2), the leading excess is $16t^4/U^3=0.016t$; the actual one is $0.015t$.

One can also use the computed spin. For singly occupied sites, $S^2=\tfrac32+2\,\mathbf S_1\cdot\mathbf S_2$, so the parallel and UHF states differ in $\langle\mathbf S_1\cdot\mathbf S_2\rangle$ by $(2-\langle S^2\rangle)/2$. Dividing the energy difference by this gives

$$J_{\rm spin}=\frac{2(E_{\uparrow\uparrow}-E_{\rm UHF})}{2-\langle S^2\rangle}=\frac{0.400t}{1.04}=0.3846t .\tag{12}$$

The UHF sites are not strictly singly occupied, but in the dimer (12) has a firmer basis. Its denominator is $2-2w_T=2w_S$, and $E_{\rm UHF}=w_SE_{\rm proj}$, so $J_{\rm spin}=-E_{\rm proj}$: the gap obtained from the projected singlet.

At large $U/t$ its error is small for a traceable reason; near $U=2t$ it is not, since there (12) gives $1.00t$ against an exact $1.24t$, 19% too small. The first row of the singlet eigenvalue problem gives the exact ionic ratio $s_0=-E_S/(2t)=2t/U-8t^3/U^3+\dots$. The UHF ratio $2t/U$ is off by $8t^3/U^3$. At large $U$ the two singlets of this block are close to $|S\rangle$ and $|D_+\rangle$, so the projected state is the ground singlet plus an amplitude $\delta\approx8t^3/U^3$ of the upper one. Its energy then exceeds $E_S$ by $\delta^2$ times their separation $\sqrt{U^2+16t^2}\approx U$, or $64t^6/U^5$ to leading order.

**Q:** Can I use the doubling rule at any $U$?

**A:** No. It assumes local moments. At $U=4t$ it gives $1.00t$ against an exact gap of $0.83t$, already 21% too large. At $U=t$ it gives $3.00t$ against $1.56t$. There the UHF solution has no moments and $\langle S^2\rangle=0$; it is a singlet, so doubling is unjustified. Equation (12) then reduces to the plain difference, $1.50t$. A gap still exists in this regime, but a model of two localized spins is no longer a good description of its origin.

**Q:** Is the factor of two an accident of having two sites?

**A:** The ratio of ground-state energies is particular to the dimer; the mapping is not. Consider a ring of four sites at half filling and large $U/t$. In a collinear mean-field state, an electron can put a tail of amplitude $a$ on a neighbour of opposite spin. The energy is $-2ta+Ua^2$, minimized by $a=t/U$ at $-t^2/U$. Two electrons do this on each antiparallel bond, giving $-2t^2/U$ per bond. On a parallel bond the neighbour's orbital is already filled with the same spin, so nothing is gained. This is (10) summed over bonds.

The numerical check tests this for all 16 spin patterns. The large-$U$ energies are 0, $-4t^2/U$ and $-8t^2/U$ for 0, 2 and 4 antiparallel bonds. Each bond changes by $J/2$ between the parallel and Néel patterns, so $4J/2=8t^2/U$ and again $J=4t^2/U$.

For the exact energy, a second hop can restore single occupation only across the bond just used, so (9) applies bond by bond. Opposite corners form pairs $A$ and $B$, and

$$\sum_{\rm bonds}\mathbf S_i\cdot\mathbf S_j=\mathbf S_A\cdot\mathbf S_B=\tfrac12\left(S^2-S_A^2-S_B^2\right).$$

If either pair has spin 0, the total spin equals that of the other pair and the sum vanishes, so the negative values need $S_A=S_B=1$, where each square is 2. The total singlet gives $-2$ and the lowest triplet $(2-4)/2=-1$. Adding the constant $-4J/4$, the ground energy is $-3J=-12t^2/U$ and the gap is $J=4t^2/U$, in agreement with diagonalization. The exact and Néel energies now differ by a factor of 1.5. Doubling the Néel energy would give a wrong ground-state energy, $-16t^2/U$, although the coupling extracted from it is right. To predict a measured spectrum at large $U/t$, take $J$ from the mean-field energies and then solve the quantum spin model with it. This holds to leading order in $t^2/U$, and the ring approaches that limit more slowly than the dimer. With $J$ taken from the parallel and Néel patterns, the predicted gap is $0.392t$ against an exact $0.304t$ at $U=10t$, 29% too large; the excess is 7% at $U=20t$ and 1% at $U=50t$. These errors belong to the model with one orbital per site and on-site repulsion only. In a real pair, further orbitals and the correlation among them add errors that the model does not contain and that can have the opposite sign. For H$_2$ stretched to 2.5 Å, the doubling rule with Hartree–Fock energies falls below the full-CI gap of the same basis, by 4% in cc-pVDZ and 8% in cc-pVTZ.

## Computed results

```
DIMER, worked example
hopping t: 1.0 t
repulsion U: 10.0 t
squared norm of hopped state (t^2), singlet / Neel / triplet: 4.000 / 2.000 / 0.000
UHF orbital mixing s = sin(2 alpha): 0.20000 
UHF orbital angle alpha: 5.768 degrees
UHF weight of (up,down): 0.97990 
UHF weight of (down,up): 0.00010 
UHF site moment n_up - n_down on site 1: 0.97980 
UHF <S^2>: 0.96000 
UHF triplet weight: 0.48000 
UHF singlet weight: 0.52000 
UHF double-occupation probability: 0.02000 
UHF hopping energy: -0.40000 t
UHF repulsion energy: 0.20000 t
exact double-occupation probability: 0.03576 
exact hopping energy: -0.74278 t
exact repulsion energy: 0.35762 t
UHF total energy: -0.20000 t
exact singlet energy: -0.38516 t
parallel-spin (triplet) energy: 0.00000 t
energy of singlet part of UHF state: -0.38462 t
effective Hamiltonian, diagonal: -0.19258 t
effective Hamiltonian, spin flip: -0.19258 t
J exact gap: 0.38516 t
J if UHF is called the singlet: 0.20000 t
J from Ising-like mapping: 0.40000 t
J using computed <S^2>: 0.38462 t
TABLE, energies in t
  U/t     E_UHF   E_exact   J_naive     J_map    J_spin   J_exact
    1  -1.50000  -1.56155   1.50000   3.00000   1.50000   1.56155
    4  -0.50000  -0.82843   0.50000   1.00000   0.80000   0.82843
   10  -0.20000  -0.38516   0.20000   0.40000   0.38462   0.38516
   20  -0.10000  -0.19804   0.10000   0.20000   0.19802   0.19804
   40  -0.05000  -0.09975   0.05000   0.10000   0.09975   0.09975
  100  -0.02000  -0.03998   0.02000   0.04000   0.03998   0.03998
(J_map - J_exact) U^3/t^4 at U = 100 t: 15.987 
(E_projected - E_exact) U^5/t^6 at U = 20 t: 61.52 
FOUR-SITE RING, large-U coefficients in t^2/U
mean field, 0 antiparallel bonds, 2 patterns: 0.000 t^2/U
mean field, 2 antiparallel bonds, 12 patterns: -4.000 t^2/U
mean field, 4 antiparallel bonds, 2 patterns: -8.000 t^2/U
exact ground energy: -12.000 t^2/U
exact singlet-triplet gap: 4.000 t^2/U
J from Ising-like mapping: 4.000 t^2/U
```
